# The uniform limit of DFT+U+V: vanishing energy and a scissor potential, part 2

The problem is what the DFT+U+V correction $E_H$ does to a mean-field base functional $E_0$ when all its parameters are equal. The total energy is $E=E_0+E_H$ and the Hamiltonian is $H=H_0+V_H$. Energies are in eV. For each spin $\sigma$, $\rho=\sum_i f_i|\psi_i\rangle\langle\psi_i|$ with $0\le f_i\le1$, and $H_0\psi_i=\varepsilon^0_i\psi_i$ at stationarity. Projectors $\varphi^I_m$, also written $\varphi_\mu$ with $\mu=(I,m)$, belong to shells $I$. The blocks $n^{IJ}_{mm'}=\langle\varphi^I_m|\rho|\varphi^J_{m'}\rangle$ form the matrix $n$, and $\|A\|^2=\sum_{mm'}|A_{mm'}|^2$.

For general parameters, with $V^{IJ}=V^{JI}$:

$$E_H=\sum_\sigma\Big\{\sum_I\frac{U^I}{2}{\rm Tr}\big[n^{II}-n^{II}n^{II}\big]-\sum_{I\ne J}\frac{V^{IJ}}{2}{\rm Tr}\big[n^{IJ}n^{JI}\big]\Big\}.\tag{1}$$

$$\delta E_H=\sum_\sigma\sum_{IJ}{\rm Tr}[v^{IJ}\delta n^{JI}],\qquad v^{II}=U^I(\tfrac12-n^{II}),\qquad v^{IJ}=-V^{IJ}n^{IJ}\ \ (I\ne J).\tag{2}$$

$$V_H=\sum_{IJ}\sum_{mm'}|\varphi^I_m\rangle\,v^{IJ}_{mm'}\,\langle\varphi^J_{m'}| .\tag{3}$$

For uniform parameters $U^I=V^{IJ}=U$ and any projectors:

$$E_H=\frac U2\sum_\sigma{\rm Tr}\,[n-n^2].\tag{4}$$

If the projectors are also complete and orthonormal:

$$E_H=\frac U2\sum_\sigma{\rm Tr}[\rho-\rho^2]=\frac U2\sum_{\sigma,i}f_i(1-f_i).\tag{5}$$

$$V_H=U\big(\tfrac12-\rho\big)=\sum_i U\big(\tfrac12-f_i\big)|\psi_i\rangle\langle\psi_i| ,\tag{6}$$

$$[H_0+V_H,\rho]=[H_0,\rho],\tag{9}$$

$$H\psi_i=\varepsilon_i\psi_i,\qquad\varepsilon_i=\varepsilon_i^0+U\big(\tfrac12-f_i\big).\tag{10}$$

For complete orthonormal projectors and idempotent $\rho$ ($\rho^2=\rho$), whatever the parameters:

$${\rm Tr}[n^{II}-n^{II}n^{II}]=\sum_{J\ne I}{\rm Tr}[n^{IJ}n^{JI}]=\sum_{J\ne I}\|n^{IJ}\|^2,\tag{8}$$

The example is water (O–H 0.96 Å, angle 104.5°) in spin-resolved PBE/6-31G at fixed nuclei, with $U=4.0$ eV. Its 13 basis functions $\chi_\mu$ have overlap matrix $S$; the Löwdin functions $\varphi_\mu=\sum_\nu\chi_\nu(S^{-1/2})_{\nu\mu}$ form 9 shells. In the printed results, "U=V" means uniform parameters, $N$ is the electron number, "E_HF const" is the Hartree–Fock energy of a constant pair interaction $U$, and "Delta-SCF" denotes differences of self-consistent total energies between states of integer occupation.

## Response, iteration and the failure of each assumption

The symbols are these. For each spin, $\rho$ is the density operator with eigenvalues $f_i$, $H_0$ the Hamiltonian of the base functional with levels $\varepsilon^0_i$, and $n^{IJ}$ the blocks of $\rho$ between projector shells. The correction is (1): an on-site term $\tfrac12U^I\,{\rm Tr}[n^{II}-n^{II}n^{II}]$ and an intersite term $-\tfrac12V^{IJ}\|n^{IJ}\|^2$ for each ordered pair, with potential blocks $U^I(\tfrac12-n^{II})$ and $-V^{IJ}n^{IJ}$. For complete orthonormal projectors and all parameters equal to $U$, $E_H=\tfrac U2\sum f(1-f)$, $V_H=U(\tfrac12-\rho)$, $[H_0+V_H,\rho]=[H_0,\rho]$ and $\varepsilon_i=\varepsilon_i^0+U(\tfrac12-f_i)$. For idempotent $\rho$ the sum rule (8) equates ${\rm Tr}[n^{II}-n^{II}n^{II}]$ with $\sum_{J\ne I}\|n^{IJ}\|^2$. The example is water in PBE/6-31G with Löwdin shells, $U=4$ eV and a base gap of $7.1566$ eV.

A larger gap suggests a weaker response, and the self-consistent theory does not bear this out. Let a weak static perturbation change $\rho$ by $\delta\rho$ and $H$ by $\delta H$, with $i$ occupied and $a$ empty. Linearizing $\rho^2=\rho$ gives $\delta\rho=\rho\,\delta\rho+\delta\rho\,\rho$; between two occupied states this reads $x=2x$ and between two empty states $x=0$, so the elements $\delta\rho_{ai}$ and their conjugates are the ones that survive. Linearizing $[H,\rho]=0$ gives $[\delta H,\rho]+[H,\delta\rho]=0$, whose $ai$ element is $\delta H_{ai}(1-0)+(\varepsilon_a-\varepsilon_i)\delta\rho_{ai}=0$. With $\omega_{ai}=\varepsilon_a^0-\varepsilon^0_i$ the corrected level difference is $\omega_{ai}+U$, and $\delta H=\delta H_0+\delta V_H$ with $\delta V_H=-U\delta\rho$. Hence

$$(\omega_{ai}+U)\,\delta\rho_{ai}=-\delta H_{0,ai}+U\,\delta\rho_{ai}\quad\Rightarrow\quad\omega_{ai}\,\delta\rho_{ai}=-\delta H_{0,ai}.\tag{13}$$

Here $\delta H_0$ is the external perturbation plus the Hartree and exchange–correlation response to $\delta\rho$, the same linear map in both theories. The attractive kernel $-U$ between electron and hole cancels the scissor, and (13) is the response equation of the base functional. The statement is not confined to first order: the base functional plus a finite external potential is again a base functional, to which (9) applies. The same holds for displaced nuclei, so the energy surface is unchanged as long as the projectors are complete and orthonormal at each geometry and the state stays idempotent.

A quantity built from the eigenvalues without the kernel does change. For a field $F$ along $z$, in atomic units, the perturbation on an electron is $Fz$ and the electronic dipole is $-\sum_\sigma{\rm Tr}[\rho z]$. Keeping the bare perturbation alone, $\delta\rho_{ai}=-Fz_{ai}/(\varepsilon_a-\varepsilon_i)$; this element and its conjugate contribute equally, which gives the uncoupled polarizability $\alpha^{\rm unc}=2\sum_\sigma\sum_{ia}|z_{ai}|^2/(\varepsilon_a-\varepsilon_i)$. The scissor multiplies each term by $\omega_{ai}/(\omega_{ai}+U)$, a factor that increases with $\omega_{ai}$ and is therefore at least $7.1566/11.1566=0.64$ in water. Along the twofold axis the uncoupled value falls from $6.9044$ to $5.2161$ bohr$^3$, a ratio of $0.755$, above the bound. The self-consistent finite-field polarizability is $4.9779$ bohr$^3$ in both calculations.

The time-dependent mean-field equation, with functionals of the instantaneous $\rho$, is $i\hbar\,\dot\rho=[H_0+V_H,\rho]$, and by (9) the right side is $[H_0,\rho]$ at every instant and for any occupations. The trajectory $\rho(t)$, and with it the spectrum of neutral excitations at this level, is that of the base functional.

In the self-consistent cycle $V_H$ is a level shift. A step takes an idempotent $\rho_{\rm in}$, diagonalizes $H_0+U(\tfrac12-\rho_{\rm in})$ and fills the lowest levels. For an $H_0$ that does not depend on $\rho$, an error $\delta\rho_{\rm in}$ is a perturbation $-U\delta\rho_{\rm in}$, and the linearized equation above gives $\delta\rho_{{\rm out},ai}=U\,\delta\rho_{{\rm in},ai}/(\omega_{ai}+U)$, a contraction when $U>0$ and all $\omega_{ai}>0$ (for $U<0$ it needs $|U|<\omega_{ai}/2$). The shift also creates new fixed points of the filling rule. Take a stationary determinant of the base functional in which the highest occupied level lies above the lowest empty one by $\delta>0$. By (10) the inversion becomes $\delta-U$, so for $U>\delta$ the occupied levels are the lowest ones and the step returns its input. The energy is still that of the excited determinant, and since $E_H=0$ on all idempotent $\rho$, the energy landscape under orbital rotations is unchanged. For the inverted pair $\omega=-\delta$, and the factor $U/(U-\delta)$ exceeds one in the same linear model: the fixed point repels errors in that element unless symmetry keeps them at zero. In water, moving one electron of one spin from the highest occupied to the lowest empty orbital gives a stationary determinant $7.8008$ eV above the ground state with $\delta=8.3388$ eV. One filling step changes the density matrix by $1.1$ in its largest element for $U=0.8\,\delta$ and by $2.4\times10^{-9}$ for $U=1.2\,\delta$.

Each assumption can now be dropped in turn, with $\rho$ idempotent until the last case. Let the on-site parameter be $U$ on all shells and the $V^{IJ}$ arbitrary. Replacing the on-site term by means of (8),

$$E_H=\sum_\sigma\sum_{I\ne J}\frac{U-V^{IJ}}2\,\|n^{IJ}\|^2 .\tag{14}$$

This depends on the orbitals, so in general it moves them. The base state stays stationary if symmetry fixes the orbitals, or if $n^{IJ}=0$ for every pair with $V^{IJ}\ne U$, because the potential is then still $U(\tfrac12-\rho)$. In water with $V=0$, the correction on the PBE density $\rho_0$ is $9.8555$ eV. If $\rho'$ is the new minimum, then $E[\rho']\le E[\rho_0]$ and $E_0[\rho']\ge E_0[\rho_0]$, so the change of total energy lies between $E_H[\rho']$ and $E_H[\rho_0]$; the computed values obey this, $9.8161<9.8361<9.8555$ eV. The gap becomes $8.1063$ eV, an increase of $0.95$ eV in place of 4 eV, and the polarizability becomes $5.0281$ bohr$^3$.

Next let the projectors be orthonormal with uniform parameters but incomplete, with $P=\sum_\mu|\varphi_\mu\rangle\langle\varphi_\mu|$ and $Q=1-P$. Equation (4) holds with $n$ the matrix of $P\rho P$, and (3) gives $V_H=U(\tfrac12P-P\rho P)$. Using $\rho=\rho^2=\rho(P+Q)\rho$ in the linear term,

$${\rm Tr}[P\rho P-P\rho P\rho P]={\rm Tr}[P\rho Q\rho P]=\|Q\rho P\|^2,\qquad E_H=\frac U2\sum_\sigma\|Q\rho P\|^2 .\tag{15}$$

The discarded space acts as one more shell with $V=0$ and no on-site term. Keeping 7 of the 13 Löwdin functions of water, those derived from the inner function of each split valence pair and the oxygen core, gives $E_H=3.8592$ eV on the PBE density, or $\|Q\rho P\|^2=3.8592/4=0.965$ per spin.

Equation (15) vanishes when the projector space contains the occupied space, $P\rho=\rho P=\rho$, so full completeness is more than the energy needs. The potential is then $V_H=-\tfrac U2\rho+\tfrac U2P'$ with $P'=P-\rho$. The operator $P'$ is a projector, since $P'^2=P-2\rho+\rho$, and $P'\rho=0$ places it in the empty space. $V_H$ commutes with $\rho$, the base state stays stationary, and the occupied levels fall by $U/2$. In the empty space $H_0\le H_0+\tfrac U2P'\le H_0+\tfrac U2$ as operator inequalities, and the min–max characterization of ordered eigenvalues (the Weyl inequality) puts the shift of each ordered empty level between $0$ and $U/2$. The shifts add up to the trace $\tfrac U2{\rm Tr}P'$. Orthonormalized intrinsic atomic orbitals, built from the PBE occupied orbitals and held fixed, have this property. In water there are 7 of them for 5 occupied orbitals per spin, so $P'$ has rank 2 and the 8 empty levels share a total shift of 4 eV. The computed $|E_H|$ is $2.5\times10^{-14}$ eV, and the shifts range from zero to $1.7311$ eV. The gap change of $3.7311=2+1.7311$ eV shows that the largest belongs to the lowest empty level. A zero shift is required by symmetry: the set has one function odd under reflection in the molecular plane, it must be the occupied lone pair, and so $P'$ annihilates the empty orbital of that symmetry. That level is unchanged, and since no other empty level crosses it here, it keeps its place in the ordered list.

For complete but non-orthogonal projectors $\chi_\mu$, write $\rho=\sum|\chi_\mu\rangle D_{\mu\nu}\langle\chi_\nu|$, so that idempotency reads $DSD=D$. The occupation matrix is $n=SDS$. With $c$ the matrix of occupied orbitals in the Löwdin basis, $D=S^{-1/2}cc^\dagger S^{-1/2}$ and $n=(S^{1/2}c)(S^{1/2}c)^\dagger$. Since $AA^\dagger$ and $A^\dagger A$ share their non-zero eigenvalues, those of $n$ are the eigenvalues $\lambda$ of $c^\dagger Sc$, and (4) gives $\tfrac U2\sum\lambda(1-\lambda)$. For a bonding orbital on two equivalent functions with overlap $s>0$, $c=(1,1)^T/\sqrt2$, $\lambda=1+s$, and the term is $-\tfrac U2s(1+s)<0$. With the raw basis functions of water as projectors, $E_H=-43.5595$ eV. The result is recovered with the dual functions $\tilde\chi^\mu=\sum_\nu\chi_\nu(S^{-1})_{\nu\mu}$ on one side: $\langle\tilde\chi^\mu|\rho|\chi_\nu\rangle=(DS)_{\mu\nu}$, and because $\sum_\mu|\chi_\mu\rangle\langle\tilde\chi^\mu|=1$, the traces of $DS$ and $(DS)^2$ are those of $\rho$ and $\rho^2$, which returns (5) and (6). The computed $|E_H|$ is then $7.5\times10^{-15}$ eV.

A $V$ of finite range is a special case of (14). Take a ring of $L$ sites, $L$ even, with one orbital each and one spin channel, $H_0=T+\Delta\Sigma$, where $T$ is the nearest-neighbour hopping $-t$ and $\Sigma_{jj}=(-1)^j$. $T$ has eigenvalues $-2t\cos q$ on plane waves $e^{iqj}$. It connects opposite sublattices, so $T\Sigma=-\Sigma T$, and with $\Sigma^2=1$ the cross terms cancel in $H_0^2=T^2+\Delta^2$. The levels are $\pm E(q)$ with $E=\sqrt{\Delta^2+4t^2\cos^2q}$, and the gap is $2\Delta$, at $q=\pi/2$, when $L$ is a multiple of 4, so that this wavevector is allowed, or in the limit of a long ring. At half filling $\rho$ projects on the negative levels, $\rho=\tfrac12(1-H_0/|H_0|)$, with $|H_0|^{-1}$ diagonal in $q$. Because $E(q+\pi)=E(q)$, the matrix of $1/E$ connects sites at even distance $d$ and that of $\cos q/E$ sites at odd distance. For a long ring,

$$\rho_{j,j+d}=\int_{-\pi}^{\pi}\frac{dq}{2\pi}\,e^{iqd}\,\frac{t\cos q}{E}\ \ (d\ {\rm odd}),\qquad \rho_{j,j+d}=\frac{\delta_{d0}}2-(-1)^j\!\int_{-\pi}^{\pi}\frac{dq}{2\pi}\,e^{iqd}\frac{\Delta}{2E}\ \ (d\ {\rm even}).$$

The contour can be lifted into the upper half plane until it meets a zero of $E$. At $q_0=\pm\pi/2+i\kappa$, $\cos^2q_0=-\sinh^2\kappa$, so $E=0$ when $\sinh\kappa=\Delta/2t$. The zero of $E^2$ is simple, so along the cut $q=q_0+is$ the integrand behaves as $e^{-\kappa d}e^{-sd}s^{-1/2}$, and $\int_0^\infty e^{-sd}s^{-1/2}ds=\sqrt{\pi/d}$. To leading order at large $d$, $|\rho_{j,j+d}|\propto d^{-1/2}e^{-\kappa d}$. If $V=U$ up to distance $R$ and zero beyond, (14) leaves $U\sum_{d>R}|\rho_{j,j+d}|^2$ per site, the two directions cancelling the factor $\tfrac12$.

With the round values $t=\Delta=1$ eV, $U=4$ eV and $L=80$, $\kappa={\rm arsinh}\,0.5=0.4812$ per site; the computed elements at $d=21$ and $d=31$, with the factor $d^{-1/2}$ removed, give $0.4823$, higher by $0.2\%$. The estimate depends on the distances used: $d=20$ and $30$ give $0.4807$, and shorter distances deviate more. The remainder on the uncorrected density falls from $2.94\times10^{-1}$ eV per site at $R=0$ to $2.16\times10^{-4}$ at $R=5$ and $2.86\times10^{-6}$ at $R=9$. The last two have a ratio of about 75. Scaling the first dropped term, $e^{-2\kappa d}/d$, from $d=6$ to $d=10$ gives $e^{8\times0.4812}\times10/6=47.0\times1.67=78$.

The self-consistent gaps for $R=0,1,3,5,9$ and full range are $5.5986$, $4.8154$, $5.6922$, $5.9024$, $5.9885$ and $6.0000$ eV. The full range gives $2\Delta+U$, reached from a start with all electrons on the low sites. The approach is not monotonic, and the drop at $R=1$ can be derived. For $R\le1$, write $\rho_{jj}=\tfrac12-(-1)^jm$ and $\rho_{j,j+1}=b$. The on-site potential $U(\tfrac12-\rho_{jj})$ is $(-1)^jUm$ and the bond potential is $-Ub$ when $R=1$. The Hamiltonian keeps its form with $\Delta'=\Delta+Um$ and $t'=t$ or $t+Ub$, the gap is $2\Delta+2Um$, and the formulas above give $m=\langle\Delta'/2E'\rangle$ and $b=\langle t'\cos^2q/E'\rangle>0$, averaged over $q$. Since $\Delta'<E'$ away from $q=\pm\pi/2$, $m<\tfrac12$ and the gap stays below $2\Delta+U$. The nearest-neighbour $V$ does not enter the gap directly, because $\cos q=0$ there; it raises $t'$, which lowers $\Delta'/E'$ and so lowers the right side of the equation for $m$. The gaps give $m=(5.5986-2)/8=0.450$ at $R=0$ and $(4.8154-2)/8=0.352$ at $R=1$. The truncation also spoils the cancellation in the dynamics: on a ring of 8 sites given a phase kick and propagated to $5\,\hbar/$eV, $\rho$ departs from the uncorrected evolution by $1.4\times10^{-11}$ with full range and by $8.1\times10^{-2}$ with $R=1$.

The metal is the ring with $\Delta=0$. For $L=82$ the 41 states $q=2\pi l/L$ with $|l|\le20$ form a closed shell. This $\rho$ is idempotent, so with full range $E_H=0$ and (10) applies. The spacing at the Fermi level is $2t[\cos(40\pi/82)-\cos(42\pi/82)]=4t\sin(\pi/2)\sin(\pi/82)=0.1532$ eV, and it becomes $4.1532$ eV: the eigenvalues jump by $U$ at the Fermi surface although the density and the response are those of the metal. The first difference from the insulator is the range. The geometric sum over the filled states gives $\rho_{j,j+d}=\sin(\pi d/2)/[L\sin(\pi d/L)]$, non-zero for odd $d$. Replacing the sum over odd $d$ from $R+2$ to $L-R-2$ by half an integral from $R+1$ to $L-R-1$, the remainder per site for odd $R$ is approximately

$$\frac U2\cdot\frac12\int_{R+1}^{L-R-1}\!\frac{dx}{L^2\sin^2(\pi x/L)}=\frac{U}{2\pi L}\cot\frac{\pi(R+1)}L ,$$

which tends to $U/[2\pi^2(R+1)]$ for $L\gg R$, a power law. For $R=9$ it is $4\times2.48/(2\pi\times82)=1.93\times10^{-2}$ eV, against the computed $1.92\times10^{-2}$ eV and $2.86\times10^{-6}$ eV in the insulator.

The second difference is fractional occupation. For Fermi occupations of the base levels, with chemical potential zero, $f(1-f)=-k_BT\,df/d\varepsilon$, so $E_H=\tfrac U2k_BT\int g(\varepsilon)(-df/d\varepsilon)\,d\varepsilon$. There are $L/2\pi$ states per unit $q$, two values of $q$ per energy and $|d\varepsilon/dq|=\sqrt{4t^2-\varepsilon^2}$, so $g=L/(\pi\sqrt{4t^2-\varepsilon^2})\approx(L/2\pi t)(1+\varepsilon^2/8t^2)$. The weight $-df/d\varepsilon$ has unit integral and second moment $\pi^2(k_BT)^2/3$, so for $k_BT\ll t$, and provided the sum over the discrete levels may be replaced by the integral,

$$E_H\approx\frac U2\,k_BT\,\frac{L}{2\pi t}\Big[1+\frac{\pi^2}{24}\Big(\frac{k_BT}{t}\Big)^2\Big].$$

At $k_BT=0.1$ eV the leading term is $2\times0.1\times82/2\pi=2.6101$ eV and the bracket is $1.0041$; the computed energy is $2.6208$ eV, and $2.6208/2.6101=1.0041$. The agreement is meaningful only to about $10^{-4}$, because two neglected terms of that size nearly cancel here. The next term of $g$, $3\varepsilon^4/128t^4$, with the fourth moment $7\pi^4(k_BT)^4/15$ adds $+1.1\times10^{-4}$ to the bracket. The levels near zero lie at half-integer multiples of the spacing $0.1532$ eV, and Poisson summation, with the Fourier transform $\pi k_BTs/\sinh(\pi k_BTs)$ of $-df/d\varepsilon$ at $s=2\pi/0.1532\ {\rm eV}^{-1}$, changes it by $-2y/\sinh y\approx-1.3\times10^{-4}$ with $y=2\pi^2\times0.1/0.1532=12.9$. The orbitals are still unchanged, but the shift $U(\tfrac12-f)$ now varies continuously through the Fermi level. If the occupations are taken from the shifted levels, then with $x=f-\tfrac12$ they obey $x=\tfrac12\tanh[(Ux-\varepsilon^0)/2k_BT]$ in this model. At $\varepsilon^0=0$ the right side has slope $U/4k_BT$ at $x=0$ and is bounded by $\tfrac12$, so for $U>4k_BT$ two further solutions $\pm x$ appear and the occupation is no longer a single-valued function of the base level; the parameters above give a slope of 10.

## Calculated quantities

```
H2O PBE/6-31G r=0.96 A angle=104.5 deg; 13 AOs, 9 shells; U=4.0 eV
U: 0.146997 hartree
E total PBE, U=V: -2076.18350 -2076.18350 eV
|E_H| U=V: 2.3e-14 eV
max |D(U=V)-D(PBE)|: 5.3e-09 (AO basis)
occupied levels PBE: -510.208 -25.226 -12.912 -8.018 -6.193 eV
occupied levels U=V: -512.208 -27.226 -14.912 -10.018 -8.193 eV
three lowest empty PBE: 0.963 3.334 20.857 eV
three lowest empty U=V: 2.963 5.334 22.857 eV
gap PBE, U=V, on-site U only: 7.1566 11.1566 8.1063 eV
PBE density: on-site part, intersite part: 9.8555 -9.8555 eV
on-site only SCF: E_H, E-E_PBE: 9.8161 9.8361 eV
dE/dN left, right, jump (U=V): -8.193 2.963 11.156 eV
HOMO f=1/2: energy change, |HOMO shift|: 0.5000 0.0000 eV
N=9.5: E_HF const, U N(N-1)/2: 162.0000 161.5000 eV
Delta-SCF ionization PBE, U=V: 12.3871 12.3871 eV
alpha_zz finite field PBE, U=V, on-site: 4.9779 4.9779 5.0281 bohr^3
alpha_zz uncoupled PBE, U=V: 6.9044 5.2161 bohr^3
excited determinant: E-E0, inversion: 7.8008 8.3388 eV
aufbau step change of D, U=0.8 and 1.2 inversion: 1.1e+00 2.4e-09 
7 of 13 Loewdin projectors: E_H: 3.8592 eV
7 IAOs: |E_H|: 2.5e-14 eV
IAO empty shifts min, max; gap change: -0.0000 1.7311 3.7311 eV
non-orthogonal AOs: E_H: -43.5595 eV
dual indices: |E_H|: 7.5e-15 eV
chain: L=80 sites, t=1.0 eV, Delta=1.0 eV, U=4.0 eV, half filling
gap without correction: 2.0000 eV
V range 0 sites: SCF gap 5.5986 eV, E_H(rho0)/site 2.94e-01 eV
V range 1 sites: SCF gap 4.8154 eV, E_H(rho0)/site 2.57e-02 eV
V range 3 sites: SCF gap 5.6922 eV, E_H(rho0)/site 2.12e-03 eV
V range 5 sites: SCF gap 5.9024 eV, E_H(rho0)/site 2.16e-04 eV
V range 9 sites: SCF gap 5.9885 eV, E_H(rho0)/site 2.86e-06 eV
V range 40 sites: SCF gap 6.0000 eV, E_H(rho0)/site 0.00e+00 eV
kappa numerical, asinh(Delta/2t): 0.4823 0.4812 1/site
8 sites, t=5 hbar/eV: |rho-rho_free| full V, range 1: 1.4e-11 8.1e-02 
metal L=82: spacing at E_F without, with: 0.1532 4.1532 eV
metal V range 9: E_H/site: 1.92e-02 eV
metal kT=0.1 eV: E_H, (U/2) kT g(E_F): 2.6208 2.6101 eV
```
